# The Ward–Takahashi Identity from Longitudinal Photon Insertions

## What the identity protects

A photon polarization vector may be changed by a multiple of the photon momentum, $\epsilon_\mu\to\epsilon_\mu+c\,k_\mu$, without changing the physical state. If the amplitude with $\epsilon_\mu$ replaced by $k_\mu$ did not vanish, the predicted scattering rate would depend on this arbitrary choice. Loops would add further trouble: vacuum polarization could generate a photon mass term, and vertex corrections could make the measured charge depend on the other interactions of the charged particle.

When the photon can be attached at more than one place, a single Feynman diagram does not in general have the required property. It appears when the photon is attached at every possible place on a fermion line. For an open line the algebra is sufficient. For a closed loop one must also be allowed to shift the integration variable, and this is a condition on the regulator.

## One insertion

We use $\hbar=c=1$ and the metric $(+,-,-,-)$. The fermion vertex is $-ie\gamma^\mu$ and the free propagator is
$$
S_0(p)=iD(p),\qquad D(p)=\frac{1}{\not p-m+i\epsilon}. \tag{1}
$$
The extra photon brings in momentum $k$. Its propagator is removed and its polarization is replaced by $k_\mu$, so its vertex is $-ie\not k$. Write
$$
\not k=(\not p+\not k-m)-(\not p-m). \tag{2}
$$
Multiply by $D(p+k)$ on the left and $D(p)$ on the right. The first bracket cancels the left propagator and the second cancels the right one:
$$
D(p+k)\not k D(p)=D(p)-D(p+k). \tag{3}
$$
With the factors restored, $i\cdot i\cdot(-ie)=ie$, and the remaining $i$ turns $D$ back into $S_0$:
$$
S_0(p+k)(-ie\not k)S_0(p)=e\,[S_0(p)-S_0(p+k)]. \tag{4}
$$

The same mass must stand on both sides of the vertex. If the masses before and after it were $m_1$ and $m_2$, then
$$
\not k=(\not p+\not k-m_2)-(\not p-m_1)+(m_2-m_1),
$$
and the last term would survive. The cancellation below expresses conservation of the current to which the photon couples.

## The open line

Let the line have $n$ other vertices $V_1,\dots,V_n$, which bring in momenta $q_1,\dots,q_n$. We assume that these vertices do not depend on the fermion momentum and do not change the fermion's charge, as is the case for the photon vertices of quantum electrodynamics. Without these conditions, insertions on the propagators alone do not in general give the result below. Define $p_0=p$ and $p_j=p+q_1+\dots+q_j$. Without the extra photon the line, including its end propagators, is
$$
L(p)=S_0(p_n)V_nS_0(p_{n-1})\cdots V_1S_0(p_0). \tag{5}
$$
Insert the photon on propagator $j$, where $0\le j\le n$. Every propagator further along the line then carries the additional momentum $k$:
$$
I_j=S_0(p_n+k)V_n\cdots V_{j+1}\,
S_0(p_j+k)(-ie\not k)S_0(p_j)\,V_j\cdots V_1S_0(p_0). \tag{6}
$$
Let $T_j$ be the string (5) in which propagators $i\ge j$ are shifted by $k$ and those with $i<j$ are not. Apply (4) inside (6). Its first term leaves propagator $j$ unshifted, which gives $T_{j+1}$. Its second term leaves it shifted, which gives $T_j$. Hence
$$
I_j=e\,(T_{j+1}-T_j). \tag{7}
$$
In the sum over $j$ each intermediate string occurs twice with opposite signs:
$$
\sum_{j=0}^nI_j=e\,[(T_1-T_0)+(T_2-T_1)+\dots+(T_{n+1}-T_n)]
=e\,(T_{n+1}-T_0). \tag{8}
$$
No propagator is shifted in $T_{n+1}$, and all are shifted in $T_0$. Therefore
$$
\boxed{\sum_{j=0}^nI_j=e\,[L(p)-L(p+k)]}. \tag{9}
$$

For a numerical case take two vertices $\gamma^0$, strip off charges and factors of $i$, and set $m=1$. With the off-shell momenta listed in the numerical output, one quarter of the trace of each inserted string gives
$$
-49.0928-45.3708+6.2905=-88.1731 .
$$
The two end strings give $-8.0998-80.0733=-88.1731$. Omitting the last insertion would give $-94.4636$, so the complete set of attachments is needed.

## On-shell amplitudes

An $S$-matrix element is obtained by multiplying the line by the inverse propagators of its external fermions and placing it between on-shell spinors. The incoming momentum is $p$ and the outgoing momentum is $p'=p_n+k$. To survive, a term must have poles in both $p^2$ and $p'^2$ at $m^2$.

For generic momenta $L(p)$ has the incoming pole, but its last propagator carries $p_n=p'-k$ and has no outgoing pole. The string $L(p+k)$ has the outgoing pole but not the incoming one. Each term is thus multiplied by an inverse propagator that annihilates a spinor, and the sum vanishes.

Compton scattering shows this with two diagrams. Replace the incoming polarization by $k$ and let $k'$ and $\epsilon'$ belong to the outgoing photon. With common factors removed, use $\not k u=(\not p+\not k-m)u$ in the diagram where absorption comes first:
$$
\bar u'\not\epsilon'D(p+k)\not k u=\bar u'\not\epsilon'u. \tag{10}
$$
In the other diagram $\not k=(\not p'-m)-(\not p-\not k'-m)$, and $\bar u'(\not p'-m)=0$, so
$$
\bar u'\not kD(p-k')\not\epsilon'u=-\bar u'\not\epsilon'u. \tag{11}
$$

Take an electron at rest, $m=1$, an incoming photon of energy $\omega=1$ along $z$, and an outgoing photon along $x$ polarized along $z$. Energy and momentum conservation give $\omega'=1/(1+1)=0.5$, $E'=1+1-0.5=1.5$ and $\mathbf p'=(-0.5,0,1)$. In the Dirac representation, with both spins up,
$$
\bar u'\not\epsilon'u=-\bar u'\gamma^3u
=-\frac{\sqrt2\,p'_z}{\sqrt{E'+1}}=-\frac{\sqrt2}{\sqrt{2.5}}=-0.8944. \tag{12}
$$
The diagrams are $-0.8944$ and $+0.8944$, and they cancel.

Now change the energy of both electron legs by $\delta$ while keeping the spinors fixed. The terms dropped in (10) and (11) contain $(\not p-m)u=\delta\,\gamma^0u$ and $\bar u'(\not p'-m)=\delta\,\bar u'\gamma^0$. The sum is then linear in $\delta$ at leading order. It is $0.0197$ for $\delta=0.01$ and $0.00201$ for $\delta=0.001$. Off the mass shell the right side of (9) is a real contribution and must be kept.

## The closed loop

Let a loop have $n$ other vertices, with $q_1+\dots+q_n=-k$. Call the momentum on the line just after $V_n$ by the name $l$, and set $p_0=l$, $p_j=l+q_1+\dots+q_j$ for $j\le n-1$. Define
$$
F(l)=\mathrm{tr}\,[V_nS_0(p_{n-1})V_{n-1}\cdots V_1S_0(p_0)]. \tag{13}
$$
There are $n$ lines on which the photon can be inserted. After insertion the later lines carry $p_i+k$, and at $V_n$ the momentum returns to $p_{n-1}+k+q_n=l$, as it must. Equations (6)–(8) apply with $j=0,\dots,n-1$. Including the factor $-1$ of a fermion loop, the sum is
$$
-e\int\frac{d^4l}{(2\pi)^4}\,[F(l)-F(l+k)]. \tag{14}
$$
If $l\to l-k$ is allowed in the second term, the result is zero. The trace has no free ends where a remainder could stay.

The shift needs justification. After rotation to Euclidean momenta, cut the integral off at $|l|=\Lambda$. The difference in (14) begins with $-k_\mu\partial_\mu F$, whose integral is a surface term. Since $F$ falls at least as fast as $l^{-n}$ and the surface grows as $\Lambda^3$, this term is at most of order $\Lambda^{3-n}$. It vanishes for $n\ge4$ without further regularization. For smaller $n$ it has to be examined.

## What a momentum cutoff leaves behind

Use Hermitian Euclidean matrices with $\{\gamma_a,\gamma_b\}=2\delta_{ab}$, the propagator $S(l)=(i\not l+m)^{-1}$ and the inserted vertex $i\not k$. Since $i\not k=S^{-1}(l+k)-S^{-1}(l)$,
$$
S(l+k)\,i\not k\,S(l)=S(l)-S(l+k). \tag{15}
$$
Let $k$ point along axis 4. Take one other vertex $\gamma_4$ and $r=n-1$ vertices $\gamma_a$, with zero incoming momenta except at the last vertex. In this section charges and the loop sign are omitted, and $F=\mathrm{tr}[(\gamma_aS)^r\gamma_4S]$.

This $F$ is a derivative of
$$
W=\ln\det S^{-1}=2\ln(l^2+m^2). \tag{16}
$$
Indeed $\partial_aW=i\,\mathrm{tr}[\gamma_aS]$ and $\partial_aS=-iS\gamma_aS$. Each further derivative acts on every propagator in the trace, and cyclicity makes the resulting terms equal. For $r\geq1$ this gives $\partial_a^rW=i(-i)^{r-1}(r-1)!\,\mathrm{tr}(\gamma_aS)^r$. One derivative along axis 4 then gives
$$
\partial_4\partial_a^rW=i(-i)^r r!\,F,\qquad
F=-\frac{i^{\,r+1}}{r!}\,\partial_4\partial_a^rW, \tag{17}
$$
which also holds for $r=0$. From here on $n$ is odd, so $r$ is even. Then $F$ is an odd-order derivative of the even function $W$ and is odd in $l$, so its even-order derivatives integrate to zero over the ball. The sum of insertions is therefore
$$
J=-\int_{|l|<\Lambda}\frac{d^4l}{(2\pi)^4}
\left[k\,\partial_4F+\frac{k^3}{6}\partial_4^3F+\dots\right]. \tag{18}
$$

Since $W$ is radial, rotational symmetry fixes the tensor integrals:
$$
\int\partial_a\partial_bW=\frac{\delta_{ab}}4\int\nabla^2W,\qquad
\int\partial_a\partial_b\partial_c\partial_dW=
\frac{\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}}{24}
\int\nabla^4W. \tag{19}
$$
The denominators follow from contracting the indices in four dimensions. The sphere has area $2\pi^2\Lambda^3$, so
$$
\int\nabla^2W=2\pi^2\Lambda^3\frac{4\Lambda}{\Lambda^2+m^2}
=8\pi^2\left(\Lambda^2-m^2+\frac{m^4}{\Lambda^2}+\dots\right). \tag{20}
$$
Differentiating (16) gives
$$
\nabla^2W=\frac{8}{l^2+m^2}+\frac{8m^2}{(l^2+m^2)^2}
=\frac8{l^2}+O\!\left(\frac{m^4}{l^6}\right), \tag{21}
$$
and hence $\int\nabla^4W\to2\pi^2\Lambda^3(-16/\Lambda^3)=-32\pi^2$.

**One other vertex.** Here $F=-i\partial_4W$. The first term of (18) is $(ik/16\pi^4)\cdot\frac14\int\nabla^2W$. The second is $(ik^3/96\pi^4)\cdot\frac18(-32\pi^2)=-ik^3/(24\pi^2)$. Together,
$$
J_1=\frac{ik}{4\pi^2}\left[\frac{\Lambda^2-m^2}{2}-\frac{k^2}{6}\right]
+O(\Lambda^{-2}). \tag{22}
$$
The $\Lambda^2$ term has the form produced by a photon mass term. For $m=k=1$ and $\Lambda=80$, direct integration gives $J_1/i=81.0401$, in agreement with (22).

**Three other vertices.** Now $F=\frac i2\partial_4\partial_a^2W$. By (19), $\int\partial_4^2\partial_a^2W$ is $-4\pi^2$ for $a=4$ and $-4\pi^2/3$ for $a\ne4$. Thus
$$
J_3=\frac{ik}{8\pi^2}\quad(a=4),\qquad
J_3=\frac{ik}{24\pi^2}\quad(a\ne4), \tag{23}
$$
as $\Lambda\to\infty$. For $a\neq4$ and $\Lambda=80$, the insertions divided by $i$ are $0.069655$, $0.066871$ and $-0.132304$. Their sum is $0.004222$, equal to the surface value. In this case most of each diagram cancels, but a finite remainder survives the cutoff.

**Five other vertices.** The individual insertions with $a\ne4$ reach $7.7\times10^{-3}$ in magnitude, while their sum is zero to rounding accuracy. This is much smaller than the general estimate $\Lambda^{-2}$. The leading term involves $\int\nabla^6W$, and $\nabla^2(1/l^2)=0$ away from the origin in four dimensions. The next term of (21) is $-8m^4/l^6$, so $\nabla^4W\to-192m^4/l^8$ and $\int\nabla^6W\to3072\pi^2m^4/\Lambda^6$. Here $F=-\frac{i}{24}\partial_4\partial_a^4W$, and the six-index analogue of (19) has 15 pairings over the denominator $4\cdot6\cdot8=192$, of which 3 contribute. The remainder is $ikm^4/(8\pi^2\Lambda^6)$, about $10^{-20}$ in magnitude for the cutoff $\Lambda=1000$ used here. This lies below the rounding error of the integration, which therefore does not test it.

## Regulators that permit the shift

Pauli–Villars regularization adds copies of the whole loop with masses $m_i$ and weights $c_i$, where $c_0=1$ and $m_0=m$. Impose
$$
\sum_ic_i=0,\qquad \sum_ic_im_i^2=0. \tag{24}
$$
Let the other vertices be photon vertices, each with one gamma matrix. A nonzero trace contains an even number of gamma matrices, so the numerator of $F$ then contains only even powers of the mass. (A scalar vertex would allow odd powers, and the conditions (24) would not be sufficient.) Its large-$l$ expansion therefore runs in $m_i^2$. The conditions (24) remove the first two terms, and the weighted $F$ falls at least four powers faster. The surface term then vanishes for every $n\ge1$.

Both conditions matter for $n=1$. With a single regulator of squared mass 9 and weight $-1$, the $\Lambda^2$ and $k^2$ terms of (22) cancel, but the mass term leaves $k(9-1)/(8\pi^2)=0.1013$. Direct integration at $\Lambda=80$ gives $0.1012$.

The weights $(1,-2,1)$ with squared masses $(1,5,9)$ satisfy both conditions, since $1-10+9=0$. By (20) the remainder for $k=1$, at leading order in $1/\Lambda^2$, is
$$
\frac{k}{8\pi^2\Lambda^2}\sum_ic_im_i^4
=\frac{32}{8\pi^2\Lambda^2}, \tag{25}
$$
because $1-50+81=32$. The integrated values $2.51\times10^{-4}$ at $\Lambda=40$ and $6.32\times10^{-5}$ at $\Lambda=80$ show this decrease.

Dimensional regularization also makes (14) vanish, because its integrals are invariant under translation of the loop momentum.

## The identity for full propagators and vertices

Consider the perturbation series for the full electron propagator $S(p)$, with a regulator that permits the shift. Insert the extra photon at every place in every diagram. Conversely, removing this photon from a diagram and joining the two adjacent fermion propagators recovers one diagram of the original series. Each diagram with the extra photon is thus counted once.

Subdiagrams attached by a single photon line of zero momentum vanish, because Lorentz invariance offers no vector to carry their index. Inserting the photon into such a subdiagram produces a correction to the external photon line, which does not belong to the amputated vertex. All fermion lines there are closed, so these contributions cancel separately. Insertions into the other closed loops cancel as well.

On the open line, hold the internal photon momenta fixed while using (9), then integrate over them. If $\Gamma^\mu(p+k,p)$ is the full amputated vertex, with $\Gamma^\mu=\gamma^\mu$ at lowest order, the result is
$$
S(p+k)\,[-ie\,k_\mu\Gamma^\mu(p+k,p)]\,S(p)=e\,[S(p)-S(p+k)]. \tag{26}
$$
Multiply on the left by $S^{-1}(p+k)$ and on the right by $S^{-1}(p)$, and divide by $e$:
$$
\boxed{-ik_\mu\Gamma^\mu(p+k,p)=S^{-1}(p+k)-S^{-1}(p)}. \tag{27}
$$
This is the Ward–Takahashi identity, established order by order in perturbation theory. At lowest order $S_0^{-1}=-i(\not p-m)$, and both sides equal $-i\not k$.

## A one-loop check

Return to Euclidean momenta and remove the factor $e^2$. Let the internal photon have the regulated propagator $\Delta(q)=(q^2+\mu^2)^{-1}-(q^2+M^2)^{-1}$ in Feynman gauge, and define
$$
\Sigma(p)=\int\frac{d^4q}{(2\pi)^4}\,\Delta(q)\,\gamma_aS(p+q)\gamma_a. \tag{28}
$$
Inserting $i\not k$ on the internal fermion line and using (15) under the integral gives
$$
k_b\Lambda_b(p+k,p)=\Sigma(p)-\Sigma(p+k), \tag{29}
$$
where $\Lambda_b$ is the one-loop vertex with $i\gamma_b$ inserted.

The right side can be found separately. Use $\gamma_a(m-i\not l)\gamma_a=4m+2i\not l$, combine the denominators with a Feynman parameter $x$ for the fermion, and shift $q\to q-xp$. The term odd in $q$ drops out, leaving
$$
\Sigma(p)=\frac1{16\pi^2}\int_0^1dx\,[4m+2i(1-x)\not p]\,
\ln\frac{x(1-x)p^2+xm^2+(1-x)M^2}{x(1-x)p^2+xm^2+(1-x)\mu^2}. \tag{30}
$$

For parallel $p$ and $k$ with $p=k=m=\mu=1$ and $M=3$, direct integration of the vertex gives $0.005952$ for the unit-matrix part and $-0.007331\,i$ for the coefficient of $\gamma_4$. Equation (30) gives the same values for $\Sigma(p)-\Sigma(p+k)$.

## Zero momentum transfer and the electric charge

If $\Gamma^\mu$ is regular at $k=0$, expand (27) to first order in $k$. Since the direction of $k$ is arbitrary,
$$
-i\Gamma^\mu(p,p)=\frac{\partial S^{-1}(p)}{\partial p_\mu}. \tag{31}
$$
This is the Ward identity. Regularity is an additional assumption: a term in $\Gamma^\mu$ proportional to $k^\mu\not k/k^2$ would contribute to $k_\mu\Gamma^\mu$ at first order in $k$, and (31) would not follow. In the one-loop example the zero-momentum vertex and $-\partial\Sigma/\partial p$ agree, with unit-matrix part $0.005143$ and $\gamma_4$ coefficient $-0.009179\,i$.

Suppose an infrared regulator gives the electron an isolated pole at its physical mass, now called $m$. Near it,
$$
S^{-1}(p)=-\frac{i}{Z_2}(\not p-m)+O\big((\not p-m)^2\big). \tag{32}
$$
The derivative of the quadratic term has a factor $\not p-m$ next to one of the spinors and vanishes between them. Equation (31) then gives
$$
\bar u\,\Gamma^\mu(p,p)\,u=\frac1{Z_2}\,\bar u\gamma^\mu u. \tag{33}
$$
If the vertex renormalization constant is defined by writing the left side as $Z_1^{-1}\bar u\gamma^\mu u$, then $Z_1=Z_2$. The two external electron legs supply $\sqrt{Z_2}$ each, so the electron's own vertex and propagator corrections cancel in its coupling to a zero-momentum photon. The remaining charge renormalization comes from the photon propagator, which is common to all charged particles.

## Computed values

```
OPEN LINE, two gamma^0 vertices; quarter traces, units m=1
p, q1 (E,x,y,z) [m]: [0.5 0.  0.  0.2] [0.3 0.1 0.  0. ]
q2, k (E,x,y,z) [m]: [-0.2  0.   0.4  0. ] [0.4 0.  0.3 0.1]
insertion 0 [m^-3]: -49.092817
insertion 1 [m^-3]: -45.370773
insertion 2 [m^-3]: 6.290483
sum of insertions [m^-3]: -88.173107
L(p), L(p+k) [m^-3]: -8.099813, 80.073294
L(p)-L(p+k) [m^-3]: -88.173107
COMPTON, electron at rest, 90 degrees, spin up to spin up
photon energy in, out [m]: 1.000, 0.500
absorb-first diagram [m]: -0.894427
emit-first diagram [m]: 0.894427
|sum| below 1e-12 [m]: True
sum, energy off shell by 0.01 m [m]: 0.019730
sum, energy off shell by 0.001 m [m]: 0.002008
CLOSED LOOPS, Euclidean ball cutoff, k=1 m, values over i
n=1, cutoff 20 m: integral, law [m^3]: 5.049204, 5.049172
n=1, cutoff 40 m: integral, law [m^3]: 20.247358, 20.247350
n=1, cutoff 80 m: integral, law [m^3]: 81.040062, 81.040060
n=3, cutoff 80 m, all along k, insertions [m]: 0.004222 0.004222 0.004222
  sum, surface law [m]: 0.012665, 0.012665
n=3, cutoff 80 m, two perpendicular to k, insertions [m]: 0.069655 0.066871 -0.132304
  sum, surface law [m]: 0.004222, 0.004222
n=5, cutoff 1000 m, four perpendicular to k, insertions [m^-1]:
  1.3924e-03 9.0673e-04 -4.5982e-03 7.6832e-03 -5.3841e-03
n=5 |sum| / largest insertion: 2.3e-16
PV weights; squared masses [m^2]: [ 1. -2.  1.] [1. 5. 9.]
n=1, one regulator of mass 3 m, cutoff 80 m [m^3]: 0.101163
its surface law [m^3]: 0.101321
n=1, two regulators, cutoff 40 m [m^3]: 2.511e-04
n=1, two regulators, cutoff 80 m [m^3]: 6.319e-05
n=3, two regulators, cutoff 80 m [m]: -2.951e-08
ONE-LOOP VERTEX, Euclidean, e^2 stripped, p=k=1 m
photon mass, regulator mass [m]: 1.0, 3.0
unit part: k.vertex, Sigma difference [m]: 0.00595192, 0.00595192
gamma_4 part over i: same pair [m]: -0.00733129, -0.00733129
k=0 unit part: vertex, -dSigma/dp: 0.00514263, 0.00514263
k=0 gamma_4 part over i: same pair: -0.00917937, -0.00917937
```
